**Hydrogenic donor: radius, binding energy and neglected effects**

For effective mass $m$ (in free-electron masses) and static dielectric constant $\varepsilon$, the donor radius is $a=a_0\varepsilon/m$ and the binding energy is $E_b=Rm/\varepsilon^2$, where $a_0$ and $R$ are the Bohr radius and binding energy of hydrogen with a fixed nucleus. For $m=0.3$ and $\varepsilon=9$ the output gives 1.59 nm and 50.4 meV. The program asserts that a finite-difference solution of the radial equation reproduces the energy, the most probable distance and the mean distance, and it checks the exponential solution symbolically. Further assertions compare the core shift, the lattice mass correction, the disorder average, the ionized share and the barrier-lowering field with separate numerical calculations. Bounds are asserted for the anisotropic and carrier-screened binding energies. The output shows that a short-range core potential can raise the binding energy to 55 or 88 meV, depending on its range, while screening by carriers lowers it to about 39 meV. These corrections are estimates of size, not predictions for a particular dopant.

## Program and output

```python
"""Hydrogenic donor in a medium: result under test
    radius  a   = a0 * eps / m        (a0: hydrogen Bohr radius)
    binding E_b = Ry * m / eps**2     (Ry: hydrogen binding energy, infinite nuclear mass)
m: effective mass / free-electron mass; eps: static dielectric constant.
Internal units: eV and nm.  coulomb = e^2/(4 pi eps0), kinetic = hbar^2/(2 m m0).
The program also sizes effects that this simple model leaves out.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar

# Inputs: round values in the regime of zinc-oxide-based films
mass, eps = 0.3, 9.0
eps_high, phonon = 4.0, 0.070
cation_density = 42.0
temperature, donors_cm3 = 300.0, 1e17
disorder_rms, disorder_length = 0.050, 0.5
mass_two_axes, mass_one_axis = 0.27, 0.33
core_radius = 0.2

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
kinetic_free = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
kinetic = kinetic_free / mass
bohr = const.physical_constants["Bohr radius"][0] * 1e9
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
kT = const.k * temperature / const.e

radius = bohr * eps / mass
binding = rydberg * mass / eps**2


def ground_state(potential, points=8000, r_max=30.0):
    """Lowest s state from finite differences for u(r) = r F(r)."""
    h = r_max / (points + 1)
    r = h * np.arange(1, points + 1)
    diagonal = 2 * kinetic / h**2 + potential(r)
    off = np.full(points - 1, -kinetic / h**2)
    energy, vector = eigh_tridiagonal(diagonal, off, select="i",
                                      select_range=(0, 0))
    density = vector[:, 0]**2 / np.sum(vector[:, 0]**2)
    return energy[0], r, density


# Main result against direct solution of the radial equation
energy, r, density = ground_state(lambda x: -coulomb / (eps * x))
peak_numeric = r[np.argmax(density)]
mean_numeric = np.sum(r * density)
assert abs(-energy / binding - 1) < 1e-4
assert abs(peak_numeric - radius) < 2 * (r[1] - r[0])
assert abs(mean_numeric / (1.5 * radius) - 1) < 1e-3
assert round(radius, 1) == 1.6 and abs(binding - 0.050) < 0.001

# Exponential trial function: energy operator acting on it, symbolically
x, b, t, c = sp.symbols("x b t c", positive=True)
trial = sp.exp(-x / b)
local = (-t * sp.diff(x**2 * sp.diff(trial, x), x) / x**2 - c * trial / x) / trial
assert sp.simplify(local - (-t / b**2 + (2 * t / b - c) / x)) == 0

# Charge near the donor, and number of cations inside the radius
y = core_radius / radius
core_share = 1 - np.exp(-2 * y) * (1 + 2 * y + 2 * y**2)
core_quad = quad(lambda s: 4 * s**2 / radius**3 * np.exp(-2 * s / radius),
                 0, core_radius)[0]
assert abs(core_share / core_quad - 1) < 1e-8
cations = cation_density * 4 * np.pi * radius**3 / 3

# Central cell: extra attraction where the medium does not yet screen
core_results = []
for s in (0.05, 0.10):
    strength = coulomb * (1 - 1 / eps)
    first = strength * 4 / radius**3 / (2 / radius + 1 / s)**2
    check = quad(lambda q: strength * 4 * q / radius**3
                 * np.exp(-2 * q / radius - q / s), 0, 40 * s)[0]
    assert abs(first / check - 1) < 1e-6

    def core_potential(q, s=s, strength=strength):
        return -coulomb / (eps * q) - strength * np.exp(-q / s) / q

    full = -ground_state(core_potential)[0]
    coarse = -ground_state(core_potential, points=4000)[0]
    assert abs(full / coarse - 1) < 0.01
    assert full > binding + first  # first order is a variational bound
    core_results.append((s, first, full))

# Polar lattice: weak-coupling mass increase; 1/6 tested by perturbation integral
alpha = (1 / eps_high - 1 / eps) * np.sqrt(rydberg * mass / phonon)


def self_energy(k):
    """Second-order energy lowering / (alpha * phonon energy), k in phonon units."""
    def over_angle(q):
        if k * q < 1e-9:
            return 2 / (1 + q * q)
        return np.log((1 + q * q + 2 * k * q) / (1 + q * q - 2 * k * q)) / (2 * k * q)
    return quad(over_angle, 0, np.inf, epsabs=1e-11, limit=200)[0] / np.pi


k_small = 0.1
curvature = (self_energy(k_small) - self_energy(0.0)) / k_small**2
assert abs(curvature * 6 - 1) < 0.02  # next term in k^2 is below one percent
binding_polar = binding * (1 + alpha / 6)


# Anisotropic mass: ellipsoidal exponential trial function
def ellipsoid_energy(p, m_two, m_one):
    wide, tall = np.exp(p)
    kin = kinetic_free * (2 / (m_two * wide**2) + 1 / (m_one * tall**2)) / 3
    pot = quad(lambda mu: 1 / np.sqrt(wide**2 * (1 - mu**2) + tall**2 * mu**2),
               0, 1)[0]
    return kin - coulomb / eps * pot


def ellipsoid_binding(m_two, m_one):
    found = minimize(ellipsoid_energy, [0.4, 0.5], args=(m_two, m_one),
                     method="Nelder-Mead", options={"xatol": 1e-7, "fatol": 1e-12})
    return -found.fun


assert abs(ellipsoid_binding(mass, mass) / binding - 1) < 1e-6
binding_aniso = ellipsoid_binding(mass_two_axes, mass_one_axis)
low_bound = rydberg * mass_two_axes / eps**2
high_bound = rydberg * mass_one_axis / eps**2
assert low_bound < binding_aniso < high_bound

# Disorder averaged over the orbit: Fourier integral against random sampling
L = disorder_length
variance_factor = quad(
    lambda q: q**2 / (2 * np.pi**2) / (1 + (q * radius / 2)**2)**4
    * (2 * np.pi * L**2)**1.5 * np.exp(-(q * L)**2 / 2), 0, 40)[0]
rng = np.random.default_rng(1)
r1, r2 = rng.gamma(3.0, radius / 2, (2, 1000000))
cosine = rng.uniform(-1, 1, 1000000)
distance2 = r1**2 + r2**2 - 2 * r1 * r2 * cosine
sampled = np.mean(np.exp(-distance2 / (2 * L**2)))
assert abs(sampled / variance_factor - 1) < 0.04  # sampling noise near 0.5 percent
level_spread = disorder_rms * np.sqrt(variance_factor)

# Thermal ionization: dilute formula against full Fermi-Dirac neutrality
donors = donors_cm3 * 1e-21
band_density = 2 * (kT / (4 * np.pi * kinetic))**1.5
n1 = band_density / 2 * np.exp(-binding / kT)
carriers = (-n1 + np.sqrt(n1**2 + 4 * n1 * donors)) / 2


def electrons(eta):
    # energy = kT*z^2 removes the square-root edge of the density of states
    integral = quad(lambda z: 2 * z**2 / (1 + np.exp(z**2 - eta)), 0, 8)[0]
    return (kT / kinetic)**1.5 / (2 * np.pi**2) * integral


eta = brentq(lambda e: electrons(e)
             - donors / (1 + 2 * np.exp(e + binding / kT)), -15, 5)
assert abs(carriers / electrons(eta) - 1) < 0.02  # dilute-gas approximation

# Screening of the donor by those carriers
screen_length = np.sqrt(kT * eps / (4 * np.pi * coulomb * carriers))
binding_screened = -ground_state(
    lambda q: -coulomb / (eps * q) * np.exp(-q / screen_length))[0]
assert binding - coulomb / (eps * screen_length) < binding_screened < binding

# Rough density at which donor levels merge
merge_density = (0.25 / radius)**3 * 1e21

# Field that lowers the barrier top to the unshifted level
field = binding**2 * eps / (4 * coulomb)
top = minimize_scalar(lambda z: coulomb / (eps * z) + field * z,
                      bounds=(0.1, 100), method="bounded")
assert abs(top.fun / binding - 1) < 1e-6

print(f"Input effective mass: {mass:.2f} free-electron masses")
print(f"Input static dielectric constant: {eps:.1f}")
print(f"Hydrogen Bohr radius: {bohr:.5f} nm")
print(f"Hydrogen binding energy: {rydberg:.4f} eV")
print(f"Coulomb constant e^2/(4 pi eps0): {coulomb:.4f} eV nm")
print(f"hbar^2/(2 m m0): {kinetic:.4f} eV nm^2")
print(f"Donor radius, formula: {radius:.4f} nm")
print(f"Donor radius in hydrogen radii: {radius / bohr:.2f}")
print(f"Donor binding energy, formula: {binding * 1e3:.2f} meV")
print(f"Donor binding energy, formula: {binding:.5f} eV")
print(f"Binding energy, radial solution: {-energy * 1e3:.2f} meV")
print(f"Density peak, radial solution: {peak_numeric:.3f} nm")
print(f"Mean distance, radial solution: {mean_numeric:.3f} nm")
print(f"Input cation density (rough): {cation_density:.0f} per nm^3")
print(f"Cations inside the donor radius: {cations:.0f}")
print(f"Electron share within {core_radius:.1f} nm: {core_share * 100:.2f} percent")
for s, first, full in core_results:
    print(f"Core range {s:.2f} nm: first-order shift {first * 1e3:.1f} meV")
    print(f"Core range {s:.2f} nm: full binding energy {full * 1e3:.1f} meV")
print(f"Input high-frequency dielectric constant (rough): {eps_high:.1f}")
print(f"Input phonon energy (rough): {phonon * 1e3:.0f} meV")
print(f"Binding energy / phonon energy: {binding / phonon:.2f}")
print(f"Lattice coupling alpha: {alpha:.2f}")
print(f"Binding with lattice-dressed mass: {binding_polar * 1e3:.1f} meV")
print(f"Input masses, two axes and one axis: {mass_two_axes:.2f}, {mass_one_axis:.2f}")
print(f"Binding, anisotropic mass (trial): {binding_aniso * 1e3:.2f} meV")
print(f"Bounds on it: {low_bound * 1e3:.2f} to {high_bound * 1e3:.2f} meV")
print(f"Input disorder rms: {disorder_rms * 1e3:.0f} meV")
print(f"Input disorder correlation length: {L:.1f} nm")
print(f"Donor level spread from disorder: {level_spread * 1e3:.1f} meV rms")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT * 1e3:.2f} meV")
print(f"Input donor density: {donors_cm3:.1e} cm^-3")
print(f"Effective band density of states: {band_density * 1e21:.2e} cm^-3")
print(f"Ionized donor share, excited donor levels left out: {carriers / donors * 100:.0f} percent")
print(f"Carrier screening length: {screen_length:.1f} nm")
print(f"Binding with carrier screening: {binding_screened * 1e3:.1f} meV")
print(f"Density where donor levels merge (rough): {merge_density:.1e} cm^-3")
print(f"Barrier-lowering field: {field * 10:.3f} MV/cm")
print("no test failed")
```

Output:

```
Input effective mass: 0.30 free-electron masses
Input static dielectric constant: 9.0
Hydrogen Bohr radius: 0.05292 nm
Hydrogen binding energy: 13.6057 eV
Coulomb constant e^2/(4 pi eps0): 1.4400 eV nm
hbar^2/(2 m m0): 0.1270 eV nm^2
Donor radius, formula: 1.5875 nm
Donor radius in hydrogen radii: 30.00
Donor binding energy, formula: 50.39 meV
Donor binding energy, formula: 0.05039 eV
Binding energy, radial solution: 50.39 meV
Density peak, radial solution: 1.586 nm
Mean distance, radial solution: 2.381 nm
Input cation density (rough): 42 per nm^3
Cations inside the donor radius: 704
Electron share within 0.2 nm: 0.22 percent
Core range 0.05 nm: first-order shift 2.8 meV
Core range 0.05 nm: full binding energy 54.8 meV
Core range 0.10 nm: first-order shift 10.1 meV
Core range 0.10 nm: full binding energy 88.0 meV
Input high-frequency dielectric constant (rough): 4.0
Input phonon energy (rough): 70 meV
Binding energy / phonon energy: 0.72
Lattice coupling alpha: 1.06
Binding with lattice-dressed mass: 59.3 meV
Input masses, two axes and one axis: 0.27, 0.33
Binding, anisotropic mass (trial): 48.43 meV
Bounds on it: 45.35 to 55.43 meV
Input disorder rms: 50 meV
Input disorder correlation length: 0.5 nm
Donor level spread from disorder: 6.4 meV rms
Temperature: 300 K
Thermal energy kT: 25.85 meV
Input donor density: 1.0e+17 cm^-3
Effective band density of states: 4.12e+18 cm^-3
Ionized donor share, excited donor levels left out: 79 percent
Carrier screening length: 12.8 nm
Binding with carrier screening: 38.9 meV
Density where donor levels merge (rough): 3.9e+18 cm^-3
Barrier-lowering field: 0.040 MV/cm
no test failed
```
